# Band Bending and Tunnelling at a Hemispherical Contact on Silicon: a numerical check

```python
# Result under test: a metal hemisphere (radius a) sunk in a charge-free
# semiconductor gives the band-edge energy U(r) = V0*a/r. It halves at depth a,
# and the tunnel barrier at energy E = eps*V0 has thickness a*(1/eps - 1).
# WKB exponent: G = 2*kappa0*a*f(eps), kappa0 = sqrt(2 m V0)/hbar,
# f(eps) = arccos(sqrt(eps))/sqrt(eps) - sqrt(1-eps).
# V0: band bending at the metal; U is measured from the far band edge.
# Energies in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough typical inputs: PtSi-like contact on nominally undoped silicon
barrier, gap, eps_r = 0.85, 1.12, 11.7
m_light, m_heavy, m_hole = 0.19, 0.98, 1.0
donors_cm3, temperature = 1e14, 300.0
a_main = 5.0
radii = [2.0, 5.0, 10.0, 20.0]

kT = sc.k * temperature / sc.e
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9            # V nm
donors = donors_cm3 * 1e-21                        # nm^-3


def band_density(mass, valleys):
    """Effective density of states in nm^-3, spin included."""
    return valleys * 2 * (mass * kT / (4 * np.pi * h2m))**1.5


m_dos = (m_light**2 * m_heavy)**(1 / 3)
Nc = band_density(m_dos, 6)
dos_integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
Nc_quad = 6 * (m_dos * kT / h2m)**1.5 / (2 * np.pi**2) * dos_integral
assert abs(Nc_quad / Nc - 1) < 1e-6
bulk_level = kT * np.log(Nc / donors)              # Ec - EF in the bulk
V0 = barrier - bulk_level
kappa0 = np.sqrt(m_light * V0 / h2m)


# ---- Laplace's equation by finite volumes, all angles, s = ln(r/a) ----
def solve_laplace(eps_air, n_in=60, n_out=160, n_th=40, ds=0.05):
    """Potential/V0; theta < pi/2 is the semiconductor, the rest is air."""
    n_s = n_in + n_out
    s_face = (np.arange(n_s + 1) - n_in) * ds
    s_mid = 0.5 * (s_face[1:] + s_face[:-1])
    th_face = np.linspace(0, np.pi, n_th + 1)
    dth = th_face[1]
    solid = np.cos(th_face[:-1]) - np.cos(th_face[1:])
    perm = np.full((n_s, n_th), float(eps_air))
    perm[:, :n_th // 2] = eps_r
    metal = np.zeros((n_s, n_th), bool)
    metal[:n_in, :n_th // 2] = True
    perm[metal] = 1e14                             # no resistance in the metal
    inv = 1 / perm
    g_s = (np.exp(s_face[1:-1])[:, None] * solid[None, :]
           / (0.5 * ds * (inv[1:] + inv[:-1])))
    g_t = (np.exp(s_mid)[:, None] * ds * np.sin(th_face[1:-1])[None, :]
           / (0.5 * dth * (inv[:, 1:] + inv[:, :-1])))
    g_out = np.exp(s_face[-1]) * solid / (0.5 * ds * inv[-1])
    index = np.arange(n_s * n_th).reshape(n_s, n_th)
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([g_s.ravel(), g_t.ravel()])
    size = n_s * n_th
    diag = (np.bincount(p, g, minlength=size)
            + np.bincount(q, g, minlength=size))
    diag[index[-1]] += g_out                       # grounded far boundary
    every = np.arange(size)
    matrix = coo_matrix((np.concatenate([-g, -g, diag]),
                         (np.concatenate([p, q, every]),
                          np.concatenate([q, p, every]))),
                        shape=(size, size)).tocsr()
    fixed = metal.ravel()
    free = ~fixed
    value = np.ones(size)
    rhs = -matrix[free][:, fixed] @ value[fixed]
    value[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return s_mid[n_in:], value.reshape(n_s, n_th)[n_in:, :n_th // 2]


def depth_at(s, axis_value, level):
    """Depth/a at which the potential on the axis equals level."""
    return np.exp(np.interp(-np.log(level), -np.log(axis_value), s)) - 1


s_grid, phi = solve_laplace(1e-9)                  # no flux into the air
laplace_error = np.max(np.abs(phi - np.exp(-s_grid)[:, None]))
assert laplace_error < 3e-3                        # grid and far boundary
numeric_depth = {}
for level in (0.9, 0.5, 0.1):
    numeric_depth[level] = depth_at(s_grid, phi[:, 0], level)
    assert abs(numeric_depth[level] / (1 / level - 1) - 1) < 0.02
s_air, phi_air = solve_laplace(1.0)
half_depth_air = a_main * depth_at(s_air, phi_air[:, 0], 0.5)


# ---- Tunnelling exponent ----
def f_shape(eps):
    return np.arccos(np.sqrt(eps)) / np.sqrt(eps) - np.sqrt(1 - eps)


def exponent_quad(U, E, r1, r2, mass=m_light, band_gap=np.inf):
    """WKB exponent by quadrature; finite band_gap: two-band dispersion."""
    def kappa(t):
        # r = r1 + (r2-r1)*sin(t)^2 smooths both turning points
        r = r1 + (r2 - r1) * np.sin(t)**2
        below = max(U(r) - E, 0.0)
        rate = np.sqrt(mass / h2m * below * (1 - below / band_gap))
        return rate * (r2 - r1) * np.sin(2 * t)
    return 2 * quad(kappa, 0, np.pi / 2, limit=200)[0]


def U_ideal(r, a=a_main):
    return V0 * a / r


for eps in (0.02, 0.2, 0.5, 0.8):
    direct = exponent_quad(U_ideal, eps * V0, a_main, a_main / eps)
    assert abs(direct / (2 * kappa0 * a_main * f_shape(eps)) - 1) < 1e-6


def wave_at_metal(a, l):
    """|u(a)|^2 for an outgoing radial wave at E = V0/2 with unit flux."""
    def k2(r):
        return kappa0**2 * (0.5 - a / r) - l * (l + 1) / r**2
    far = 60 * a
    slope = kappa0**2 * a / far**2 + 2 * l * (l + 1) / far**3
    u = k2(far)**-0.25
    du = (1j * np.sqrt(k2(far)) - slope / (4 * k2(far))) * u
    sol = solve_ivp(lambda r, y: [y[1], -k2(r) * y[0]], (far, a),
                    np.array([u, du], complex), method="DOP853",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return abs(sol.y[0, -1])**2


G = {a: 2 * kappa0 * a * f_shape(0.5) for a in radii}
T_wave = {}
for a in radii:
    T_wave[a] = 1 / (kappa0 * np.sqrt(0.5) * wave_at_metal(a, 0))
    # the next term of the WKB series is of order 1/(kappa0*a)
    assert abs(np.log(T_wave[a]) + G[a]) < 1 / (kappa0 * a)
wave_slope = np.log(T_wave[10.0] / T_wave[20.0]) / 10
assert abs(wave_slope / (2 * kappa0 * f_shape(0.5)) - 1) < 0.02
l1_factor = wave_at_metal(a_main, 0) / wave_at_metal(a_main, 1)
assert l1_factor < 1

# ---- Residual donors: depleted hemispherical shell out to radius R ----
# The sharp edge at R is an approximation. At a = 5 nm, R is below the Debye
# length (about 410 nm), so the model overstates the effect of the donors.
C = e_over_eps0 / eps_r * donors / 6               # eV/nm^2
W = np.sqrt(V0 / (3 * C))                          # planar depletion width


def U_doped(r, R):
    return C * (r**2 + 2 * R**3 / r - 3 * R**2)


def depletion_radius(a):
    return brentq(lambda R: U_doped(a, R) - V0, a, a + 1.1 * W)


def half_depth_doped(a):
    R = depletion_radius(a)
    return brentq(lambda r: U_doped(r, R) - V0 / 2, a, R) - a


R_main = depletion_radius(a_main)
poisson = solve_ivp(lambda r, y: [y[1], 6 * C - 2 * y[1] / r],
                    (R_main, a_main), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-14)
assert abs(poisson.y[0, -1] / V0 - 1) < 1e-6
planar_half = W * (1 - np.sqrt(0.5))
assert abs(half_depth_doped(1e7) / planar_half - 1) < 0.01
assert abs(half_depth_doped(a_main) / a_main - 1) < 0.06
turn_doped = brentq(lambda r: U_doped(r, R_main) - V0 / 2, a_main, R_main)
G_doped = exponent_quad(lambda r: U_doped(r, R_main), V0 / 2,
                        a_main, turn_doped)
donor_count = donors * 2 * np.pi / 3 * (R_main**3 - a_main**3)
hole_density = band_density(m_hole, 1) * np.exp(-(gap - barrier) / kT)
hole_bound = hole_density * 2 * np.pi / 3 * 7 * a_main**3

# ---- Image force of the metal and of a surface without normal field ----
image_unit = e_over_eps0 / (8 * np.pi * eps_r)     # eV nm


def image_energy(r, a):
    return -image_unit * (a / (r**2 - a**2) + a / (r**2 + a**2) - 1 / (2 * r))


def image_force(r, a):
    near, far = r - a**2 / r, r + a**2 / r
    return 2 * image_unit * (-(a / r) / near**2 - (a / r) / far**2
                             + 1 / (2 * r)**2)


# The image set must hold the sphere at zero potential
source = 1.4 * a_main
for angle in (0.1, 0.8, 1.5):
    x, z = a_main * np.sin(angle), a_main * np.cos(angle)
    total = sum(charge / np.hypot(x, z - place) for charge, place in
                [(1, source), (1, -source),
                 (-a_main / source, a_main**2 / source),
                 (-a_main / source, -a_main**2 / source)])
    assert abs(total) < 1e-12
for r in (1.2 * a_main, 2 * a_main):
    work = quad(lambda x: image_force(x, a_main), r, np.inf)[0]
    assert abs(work - image_energy(r, a_main)) < 1e-7


def barrier_top(a):
    best = minimize_scalar(lambda r: -(V0 * a / r + image_energy(r, a)),
                           bounds=(a * (1 + 1e-5), 3 * a), method="bounded",
                           options={"xatol": 1e-8})
    return best.x, -best.fun


def U_image(r):
    return V0 * a_main / r + image_energy(r, a_main)


r_top, U_top = barrier_top(a_main)
assert U_top > V0 / 2
r_in = brentq(lambda r: U_image(r) - V0 / 2, a_main * (1 + 1e-6), r_top)
r_out = brentq(lambda r: U_image(r) - V0 / 2, r_top, 20 * a_main)
G_image = exponent_quad(U_image, V0 / 2, r_in, r_out)
G_heavy = exponent_quad(U_ideal, V0 / 2, a_main, 2 * a_main, mass=m_heavy)
G_two_band = exponent_quad(U_ideal, V0 / 2, a_main, 2 * a_main, band_gap=gap)
assert V0 < gap

# ---- Printed numbers ----
print(f"Schottky barrier (rough input): {barrier:.2f} eV")
print(f"gap (rough input): {gap:.2f} eV; relative permittivity: {eps_r}")
print(f"masses: light {m_light}, heavy {m_heavy}, hole {m_hole} m0")
print(f"residual donors: {donors_cm3:.1e} cm^-3; T: {temperature:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"conduction-band density of states Nc: {Nc*1e21:.3e} cm^-3")
print(f"bulk Ec - EF: {bulk_level:.4f} eV")
print(f"band bending V0: {V0:.4f} eV; half of it: {V0/2:.4f} eV")
print(f"kappa0 (light mass): {kappa0:.4f} nm^-1")
print(f"f(1/2): {f_shape(0.5):.4f}")
print(f"largest error of a/r against grid solution: {laplace_error:.1e} V0")
for level in (0.9, 0.5, 0.1):
    print(f"E/V0={level}: thickness {a_main*(1/level-1):.3f} nm, "
          f"grid {a_main*numeric_depth[level]:.3f} nm (a=5 nm)")
print("At E = V0/2, ideal barrier:")
for a in radii:
    weight = np.exp(V0 / (2 * kT) - G[a])
    print(f"a={a:.0f} nm: field {V0/a*10:.3f} MV/cm, G {G[a]:.3f}")
    print(f"  exp(-G) {np.exp(-G[a]):.2e}, wave equation {T_wave[a]:.2e}")
    print(f"  thermal weight relative to barrier top {weight:.2e}")
print(f"Boltzmann factor exp(V0/2kT): {np.exp(V0/(2*kT)):.3e}")
print("Neglected effects, a = 5 nm unless stated; donors with a sharp edge:")
print(f"depletion radius R: {R_main:.1f} nm; donors inside: {donor_count:.1f}")
print(f"planar width W: {W:.0f} nm; planar half depth: {planar_half:.0f} nm")
for a in (5.0, 20.0, 100.0, 1000.0, 100000.0):
    print(f"half depth with donors, a={a:.0f} nm: {half_depth_doped(a):.2f} nm")
print(f"G with donors: {G_doped:.3f}")
print(f"hole density at metal: {hole_density*1e21:.2e} cm^-3")
print(f"upper bound on mean hole number within r<2a: {hole_bound:.1e}")
print(f"half depth on the axis with field in air: {half_depth_air:.3f} nm")
for a in radii:
    print(f"barrier top with image force, a={a:.0f} nm: "
          f"{barrier_top(a)[1]:.3f} eV")
print(f"image force: thickness at V0/2 {r_out-r_in:.3f} nm, G {G_image:.3f}")
print(f"G with heavy mass: {G_heavy:.3f}")
print(f"G with two-band dispersion: {G_two_band:.3f}")
print(f"transmission factor l=1 relative to l=0: {l1_factor:.3f}")
print(f"total drop / gap: {V0/gap:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Schottky barrier (rough input): 0.85 eV
gap (rough input): 1.12 eV; relative permittivity: 11.7
masses: light 0.19, heavy 0.98, hole 1.0 m0
residual donors: 1.0e+14 cm^-3; T: 300 K
kT: 0.02585 eV
conduction-band density of states Nc: 2.832e+19 cm^-3
bulk Ec - EF: 0.3245 eV
band bending V0: 0.5255 eV; half of it: 0.2627 eV
kappa0 (light mass): 1.6188 nm^-1
f(1/2): 0.4036
largest error of a/r against grid solution: 3.4e-04 V0
E/V0=0.9: thickness 0.556 nm, grid 0.554 nm (a=5 nm)
E/V0=0.5: thickness 5.000 nm, grid 4.994 nm (a=5 nm)
E/V0=0.1: thickness 45.000 nm, grid 44.834 nm (a=5 nm)
At E = V0/2, ideal barrier:
a=2 nm: field 2.627 MV/cm, G 2.613
  exp(-G) 7.33e-02, wave equation 5.94e-02
  thermal weight relative to barrier top 1.90e+03
a=5 nm: field 1.051 MV/cm, G 6.534
  exp(-G) 1.45e-03, wave equation 1.34e-03
  thermal weight relative to barrier top 3.77e+01
a=10 nm: field 0.525 MV/cm, G 13.067
  exp(-G) 2.11e-06, wave equation 2.04e-06
  thermal weight relative to barrier top 5.48e-02
a=20 nm: field 0.263 MV/cm, G 26.134
  exp(-G) 4.47e-12, wave equation 4.39e-12
  thermal weight relative to barrier top 1.16e-07
Boltzmann factor exp(V0/2kT): 2.592e+04
Neglected effects, a = 5 nm unless stated; donors with a sharp edge:
depletion radius R: 373.3 nm; donors inside: 10.9
planar width W: 2607 nm; planar half depth: 763 nm
half depth with donors, a=5 nm: 4.80 nm
half depth with donors, a=20 nm: 18.10 nm
half depth with donors, a=100 nm: 75.52 nm
half depth with donors, a=1000 nm: 351.79 nm
half depth with donors, a=100000 nm: 752.39 nm
G with donors: 6.307
hole density at metal: 7.31e+14 cm^-3
upper bound on mean hole number within r<2a: 1.3e-03
half depth on the axis with field in air: 4.926 nm
barrier top with image force, a=2 nm: 0.368 eV
barrier top with image force, a=5 nm: 0.421 eV
barrier top with image force, a=10 nm: 0.450 eV
barrier top with image force, a=20 nm: 0.471 eV
image force: thickness at V0/2 4.741 nm, G 5.554
G with heavy mass: 14.838
G with two-band dispersion: 6.131
transmission factor l=1 relative to l=0: 0.729
total drop / gap: 0.469
finished without a failed check
```
